**Fisher information retained by periodic inspection of exponential lifetimes**

For failure rate $\lambda$, inspection interval $\tau$ and $x=\lambda\tau$, the retained fraction is $f(x)=[(x/2)/\sinh(x/2)]^2$, provided the inspected and exactly timed tests end at the same inspection time. The program computes both informations from their definitions and asserts that their ratio agrees with $f$, for tests run practically to the last failure and for tests stopped early. It also asserts the link between the loss and the variance within an interval, the rule for unequal intervals, the closed-form estimate and the two dating biases. For 100 via chains with a model mean life of 1000 h and a test end of 1008 h, $f$ is 0.998 for weekly readings and 0.919 for a single reading. Simulated standard errors agree with the large-sample formula within the asserted 6%. In a separate simulation at $x=2$, the variance ratio is 0.710 against $f=0.724$, within the asserted 0.04. A Weibull calculation shows that a single reading retains no information about the shape when the rate is also fitted. The stress-voiding parameters are rough, and the resulting oven shifts are estimates of size.

## Program and output

```python
"""
Result under test: exponential lifetimes with failure rate r, inspected every
tau, retain the fraction f(x) = ((x/2)/sinh(x/2))**2 of the Fisher information
about r that exact failure times give, where x = r*tau. Both tests end at the
same inspection time T = m*tau, or run until every unit has failed.
Example: copper via chains in high-temperature storage; times are in hours.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30


def retained(x):
    return float((mp.mpf(x) / 2 / mp.sinh(mp.mpf(x) / 2)) ** 2)


def grouped_information(edges, rate):
    """Sum of (dp/dr)^2/p over all cells, survivors included."""
    total = mp.mpf(0)
    for a, b in zip(edges[:-1], edges[1:]):
        def cell(r, a=a, b=b):
            return mp.exp(-r * a) - mp.exp(-r * b)
        total += mp.diff(cell, rate) ** 2 / cell(rate)

    def survivor(r):
        return mp.exp(-r * edges[-1])
    return total + mp.diff(survivor, rate) ** 2 / survivor(rate)


def exact_time_information(end, rate):
    """Mean squared score for exact failure times, test ended at 'end'."""
    def integrand(t):
        return (1 / rate - t) ** 2 * rate * mp.exp(-rate * t)
    pieces = mp.linspace(0, end, 9)
    return mp.quad(integrand, pieces) + end ** 2 * mp.exp(-rate * end)


# Information from the definition, tests run until practically all have failed
test_rate = mp.mpf("0.7")
for x in (0.2, 1.0, 3.0, 12.0):
    tau = mp.mpf(x) / test_rate
    cells = int(np.ceil(80 / x))
    edges = [k * tau for k in range(cells + 1)]
    full = exact_time_information(edges[-1], test_rate)
    assert abs(full * test_rate ** 2 - 1) < 1e-10
    ratio = float(grouped_information(edges, test_rate) / full)
    assert abs(ratio / retained(x) - 1) < 1e-9
    if x == 0.2:
        fourth_order = (ratio - 1 + x ** 2 / 12) / x ** 4
        assert abs(fourth_order * 240 - 1) < 0.005
    if x == 12.0:
        assert abs(ratio / (x ** 2 * np.exp(-x)) - 1) < 1e-4

# Tests stopped early at an inspection time
for x, m in ((0.5, 1), (0.5, 4), (2.5, 2)):
    tau = mp.mpf(x) / test_rate
    edges = [k * tau for k in range(m + 1)]
    full = exact_time_information(edges[-1], test_rate)
    assert abs(float(full * test_rate ** 2) + np.expm1(-m * x)) < 1e-10
    ratio = float(grouped_information(edges, test_rate) / full)
    assert abs(ratio - retained(x)) < 1e-9

# Lost fraction equals rate^2 times the variance of time within an interval
for x in (0.4, 1.5, 5.0):
    moments = [quad(lambda u, j=j: u ** j * np.exp(-u), 0, x)[0]
               for j in range(3)]
    variance = moments[2] / moments[0] - (moments[1] / moments[0]) ** 2
    assert abs(1 - variance - retained(x)) < 1e-9

# Example inputs
mean_life = 1000.0
rate = 1 / mean_life
test_end = 1008.0
units = 100
intervals = (168.0, 504.0, 1008.0)
failed_fraction = -np.expm1(-rate * test_end)

# Unequal intervals: average of f weighted by failure probability
uneven = [0.0, 168.0, 504.0, 1008.0]
weights = -np.diff(np.exp(-rate * np.array(uneven)))
fractions = np.array([retained(rate * w) for w in np.diff(uneven)])
uneven_retained = float(np.sum(weights * fractions) / np.sum(weights))
direct = float(grouped_information([mp.mpf(t) for t in uneven], mp.mpf(rate))
               / exact_time_information(mp.mpf(test_end), mp.mpf(rate)))
assert abs(direct - uneven_retained) < 1e-9


# Closed-form estimate against direct maximization of the likelihood
def grouped_estimate(failures, exposures, tau):
    return -np.log1p(-failures / exposures) / tau


rng = np.random.default_rng(12345)
edges = np.arange(7) * 168.0
cell_prob = np.append(-np.diff(np.exp(-rate * edges)), np.exp(-rate * edges[-1]))
counts = rng.multinomial(units, cell_prob)


def negative_log_likelihood(scaled_rate):
    s = np.exp(-scaled_rate * edges / mean_life)
    return -np.sum(counts * np.log(np.append(-np.diff(s), s[-1])))


best = minimize_scalar(negative_log_likelihood, bounds=(0.1, 5),
                       method="bounded", options={"xatol": 1e-9}).x
exposures = np.sum(counts * np.array([1, 2, 3, 4, 5, 6, 6]))
closed = grouped_estimate(counts[:-1].sum(), exposures, 168.0)
assert abs(best / mean_life / closed - 1) < 1e-5


# Simulated estimators: exact times and grouped times from the same lifetimes
def simulate(r, tau, m, n, repeats):
    t = rng.exponential(1 / r, size=(repeats, n))
    failures = np.sum(t <= m * tau, axis=1)
    exact = failures / np.sum(np.minimum(t, m * tau), axis=1)
    entered = np.sum(np.minimum(np.ceil(t / tau), m), axis=1)
    assert np.all(failures < entered)
    return exact, grouped_estimate(failures, entered, tau)


exact, grouped = simulate(1.0, 2.0, 3, 500, 8000)
simulated_ratio = np.var(exact) / np.var(grouped)
# sampling noise is near 0.01, finite-sample terms are of similar size
assert abs(simulated_ratio - retained(2.0)) < 0.04

standard_errors, simulated_errors = [], []
for tau in intervals:
    m = int(round(test_end / tau))
    predicted = 1 / np.sqrt(units * failed_fraction * retained(rate * tau))
    _, grouped = simulate(rate, tau, m, units, 20000)
    observed = np.std(grouped) / rate
    # terms of relative order 1/units are absent from the prediction
    assert abs(observed / predicted - 1) < 0.06
    standard_errors.append(predicted)
    simulated_errors.append(observed)

# Biases from dating failures at the inspection or at mid-interval
end_bias, middle_bias = [], []
for tau in intervals:
    m = int(round(test_end / tau))
    x = rate * tau
    e = np.arange(m + 1) * tau
    p = -np.diff(np.exp(-rate * e))
    survivor_time = test_end * np.exp(-rate * test_end)
    rate_end = p.sum() / (np.sum(p * e[1:]) + survivor_time)
    rate_mid = p.sum() / (np.sum(p * (e[1:] + e[:-1]) / 2) + survivor_time)
    assert abs(rate_end * tau + np.expm1(-x)) < 1e-10
    assert abs(rate_mid * tau - 2 * np.tanh(x / 2)) < 1e-10
    end_bias.append(rate_end / rate - 1)
    middle_bias.append(rate_mid / rate - 1)


# Weibull family around the exponential: information about the shape
def weibull_information(scaled_edges):
    def cells(log_rate, shape):
        s = np.exp(-(scaled_edges * np.exp(log_rate)) ** shape)
        return np.append(-np.diff(s), s[-1])
    h = 1e-5
    d_rate = (cells(h, 1) - cells(-h, 1)) / (2 * h)
    d_shape = (cells(0, 1 + h) - cells(0, 1 - h)) / (2 * h)
    d = np.array([d_rate, d_shape])
    return (d / cells(0, 1)) @ d.T


def shape_information(matrix):
    """Information on the shape when the rate is fitted as well."""
    return matrix[1, 1] - matrix[0, 1] ** 2 / matrix[0, 0]


scaled_end = test_end / mean_life
exact_matrix = np.array([[quad(
    lambda u, k=i + j: (1 + np.log(u)) ** k * np.exp(-u), 0, scaled_end,
    limit=200)[0] for j in range(2)] for i in range(2)])
fine_matrix = weibull_information(np.linspace(0, scaled_end, 20001))
assert np.allclose(fine_matrix, exact_matrix, rtol=3e-3, atol=1e-3)
exact_shape = shape_information(exact_matrix)
shape_retained = []
for tau in intervals:
    m = int(round(test_end / tau))
    matrix = weibull_information(np.arange(m + 1) * tau / mean_life)
    assert abs(matrix[0, 0] / exact_matrix[0, 0] - retained(rate * tau)) < 1e-6
    shape_retained.append(abs(shape_information(matrix)) / exact_shape)
assert shape_retained[2] < 1e-6 < shape_retained[1] < shape_retained[0] < 1
shape_error = 1 / np.sqrt(units * exact_shape * shape_retained[0])

# Exponential law fitted to a population with a rising hazard
true_shape = 1.5
early_time = 50.0
weekly_survival = np.exp(-(edges / mean_life) ** true_shape)
fitted_rate = grouped_estimate(1 - weekly_survival[-1],
                               weekly_survival[:-1].sum(), 168.0)
early_fitted = -np.expm1(-fitted_rate * early_time)
early_true = -np.expm1(-(early_time / mean_life) ** true_shape)

# Oven error with a rough stress-voiding law (T0-T)^N exp(-Ea/kT)
boltzmann = constants.value("Boltzmann constant in eV/K")
oven = constants.convert_temperature(175.0, "Celsius", "Kelvin")
stress_free = constants.convert_temperature(270.0, "Celsius", "Kelvin")
activation, exponent, oven_error = 0.75, 3.0, 3.0


def voiding_rate(temperature):
    return ((stress_free - temperature) ** exponent
            * np.exp(-activation / (boltzmann * temperature)))


oven_shift = [voiding_rate(oven + s * oven_error) / voiding_rate(oven) - 1
              for s in (-1, 1)]
hours_out = 4.0
clock_bias = (168.0 - hours_out) / 168.0 - 1

print(f"Mean life: {mean_life:.0f} h; failure rate: {rate:.4f} per h")
print(f"Chains: {units}; test end: {test_end:.0f} h")
print(f"Expected fraction failed at test end: {failed_fraction:.4f}")
for i, tau in enumerate(intervals):
    x = rate * tau
    print(f"Interval {tau:.0f} h: x = {x:.3f}, retained f = {retained(x):.4f}")
    print(f"  small-x estimate 1-x^2/12: {1 - x ** 2 / 12:.4f}")
    print(f"  sample-size factor 1/f: {1 / retained(x):.4f}")
    print(f"  relative standard error, formula: {100 * standard_errors[i]:.2f} %")
    print(f"  relative spread, simulated: {100 * simulated_errors[i]:.2f} %")
    print(f"  rate bias, dated at inspection: {100 * end_bias[i]:.2f} %")
    print(f"  rate bias, dated at mid-interval: {100 * middle_bias[i]:.2f} %")
    print(f"  shape information retained: {shape_retained[i]:.4f}")
print(f"Readings at 168, 504, 1008 h: retained = {uneven_retained:.4f}")
print("Weekly readings to 1008 h over exact times to last failure: "
      f"{failed_fraction * retained(rate * 168):.4f}")
for target in (0.95, 0.90, 0.50):
    limit = brentq(lambda x: retained(x) - target, 0.01, 10)
    print(f"Retained {target:.2f}: x = {limit:.3f}, "
          f"interval = {limit * mean_life:.0f} h")
print(f"Simulation at x = 2: variance ratio {simulated_ratio:.3f}, "
      f"f = {retained(2.0):.3f}")
print(f"Standard error of fitted shape near 1, weekly: {shape_error:.3f}")
print(f"Weibull population: shape {true_shape:.1f}, scale {mean_life:.0f} h")
print(f"  exponential mean life fitted weekly: {1 / fitted_rate:.0f} h")
print(f"  failed by {early_time:.0f} h, fitted law: {100 * early_fitted:.2f} %")
print(f"  failed by {early_time:.0f} h, true law: {100 * early_true:.2f} %")
print(f"  overstatement factor: {early_fitted / early_true:.2f}")
print(f"Oven: {oven:.2f} K; rough stress-free point: {stress_free:.2f} K")
print(f"Rough activation energy: {activation:.2f} eV; exponent: {exponent:.0f}")
print(f"Rate shift for oven {oven_error:.0f} K low: {100 * oven_shift[0]:.2f} %")
print(f"Rate shift for oven {oven_error:.0f} K high: {100 * oven_shift[1]:.2f} %")
print(f"Rate bias, {hours_out:.0f} h per week miscounted as stress: "
      f"{100 * clock_bias:.2f} %")
print("checks complete")
```

Running it gives:

```
Mean life: 1000 h; failure rate: 0.0010 per h
Chains: 100; test end: 1008 h
Expected fraction failed at test end: 0.6351
Interval 168 h: x = 0.168, retained f = 0.9977
  small-x estimate 1-x^2/12: 0.9976
  sample-size factor 1/f: 1.0024
  relative standard error, formula: 12.56 %
  relative spread, simulated: 12.71 %
  rate bias, dated at inspection: -7.95 %
  rate bias, dated at mid-interval: -0.23 %
  shape information retained: 0.7584
Interval 504 h: x = 0.504, retained f = 0.9791
  small-x estimate 1-x^2/12: 0.9788
  sample-size factor 1/f: 1.0213
  relative standard error, formula: 12.68 %
  relative spread, simulated: 12.77 %
  rate bias, dated at inspection: -21.45 %
  rate bias, dated at mid-interval: -2.06 %
  shape information retained: 0.3582
Interval 1008 h: x = 1.008, retained f = 0.9195
  small-x estimate 1-x^2/12: 0.9153
  sample-size factor 1/f: 1.0876
  relative standard error, formula: 13.09 %
  relative spread, simulated: 13.26 %
  rate bias, dated at inspection: -37.00 %
  rate bias, dated at mid-interval: -7.69 %
  shape information retained: 0.0000
Readings at 168, 504, 1008 h: retained = 0.9880
Weekly readings to 1008 h over exact times to last failure: 0.6336
Retained 0.95: x = 0.787, interval = 787 h
Retained 0.90: x = 1.130, interval = 1130 h
Retained 0.50: x = 2.983, interval = 2983 h
Simulation at x = 2: variance ratio 0.710, f = 0.724
Standard error of fitted shape near 1, weekly: 0.130
Weibull population: shape 1.5, scale 1000 h
  exponential mean life fitted weekly: 1100 h
  failed by 50 h, fitted law: 4.44 %
  failed by 50 h, true law: 1.11 %
  overstatement factor: 4.00
Oven: 448.15 K; rough stress-free point: 543.15 K
Rough activation energy: 0.75 eV; exponent: 3
Rate shift for oven 3 K low: -3.69 %
Rate shift for oven 3 K high: 3.34 %
Rate bias, 4 h per week miscounted as stress: -2.38 %
checks complete
```
